# Why Hard Switching Can Raise Dynamic On-Resistance More Than Soft Switching

**Question.** A lateral GaN power transistor blocks the same voltage for the same time in two converters. In one it turns on hard, in the other soft. Why can its on-resistance just after turn-on differ between the two, and by how much?

**Answer.**

## What differs between the two modes

Dynamic on-resistance is the resistance found shortly after the device has been blocking. It can exceed the resistance of the undisturbed device because electrons caught in traps near the channel repel channel electrons. The trapped charge remains for a time after the drain voltage has fallen.

Blocking can fill traps by itself, through leakage from the gate, along the surface or into the buffer. Equal off-state voltage, duration and temperature are taken to give each empty trap the same capture rate by this route in both modes, so a difference must originate in the transition.

In a hard turn-on with an inductive load, the channel first takes over the load current while the drain stays near the bus voltage. Only then does the drain voltage fall. Many electrons therefore cross a region of high field, and some gain enough energy to reach traps that cold electrons cannot reach.

In an ideal soft turn-on, the external circuit discharges the output capacitance while the channel is off. That discharge is displacement current through the depleted region, not a stream of channel electrons crossing it. The channel conducts after the voltage has gone. The off-state has high field but almost no current; the on-state has high current but almost no field. Hot-electron injection needs both at once.

I assume that turn-off is fast enough for the channel current to vanish before the drain voltage rises, in both modes. Blocking time, conduction time and trap temperature are also held equal.

## How many electrons become hot

Let the drain voltage $V$ fall across a zone of length $L$ with uniform field $F=V/L$. The length is held fixed as the voltage changes, a simplification examined later. Let $\Phi$ be the energy needed to reach a trap. An electron starting cold gains $\Phi$ over the distance

$$d=\frac{\Phi}{qF}=\frac{\Phi L}{qV}.$$

Collisions interrupt this gain. Suppose that each collision resets the energy to zero, and that the free paths are random with mean $\lambda$. The chance of a collision in $dx$ is $dx/\lambda$, so the survival probability obeys $dP/dx=-P/\lambda$ and $P(d)=e^{-d/\lambda}$. A real electron loses energy in several steps and changes direction, so $\lambda$ is an effective energy-relaxation length. Taking it as the same at all fields is a further assumption: if energy is lost in small steps, the effective length can shrink as the field falls, and injection then drops faster with voltage than in this model.

One crossing contains many flights. One starts at the entrance, and the others start at collisions, with density $1/\lambda$. A flight can reach $\Phi$ inside the zone only if it starts at least $d$ before the end. For $d<L$ the mean number of hot flights per crossing is therefore

$$e^{-d/\lambda}\left(1+\frac{L-d}{\lambda}\right).$$

When $L$ is much longer than $d$ and $\lambda$, this becomes

$$g(V)=\frac{L}{\lambda}e^{-V_0/V},\qquad V_0=\frac{\Phi L}{q\lambda}.$$

Below $V=\Phi/q$ the required distance exceeds the zone, and the number is zero in this cold-start model. The approximate $g$ is not exactly zero there, but for the values used below it is so small that integrals may run down to $V=0$.

The number of hot flights in a transition is $\int (I_{\rm ch}/q)\,g(V)\,dt$, where $I_{\rm ch}$ is the channel electron current. It is convenient to define the hot-flight charge

$$Q_h=\int I_{\rm ch}(t)\,g(V(t))\,dt,$$

which is $q$ times that number. The product in the integrand is the central point: equal peak voltages do not imply equal $Q_h$. The comparison does not depend on the exponential form of $g$. Any injection probability that is positive at the bus voltage and zero at the small on-state voltage gives a positive dose in hard turn-on and none in ideal soft turn-on.

## The dose of one hard turn-on

Take a linear current rise from zero to the load current $I_L$ in time $t_r$, at constant bus voltage $V_b$. Then let the voltage fall linearly to zero in time $t_f$.

During the fall the channel carries more than $I_L$. It discharges the transistor's own output capacitance and supplies the charging current of the other switch in the half bridge. With total capacitance $C$, taken as constant, the extra current is

$$I_C=C\left|\frac{dV}{dt}\right|=\frac{CV_b}{t_f}.$$

With $a=V_0/V_b$, the rise contributes

$$Q_r=\frac{L}{\lambda}e^{-a}\int_0^{t_r}I_L\frac{t}{t_r}\,dt
=\frac{L}{\lambda}\frac{I_Lt_r}{2}e^{-a}.$$

For the fall, set $u=V/V_b$. Since $u$ goes from 1 to 0 at constant rate, $dt=-t_f\,du$, and reversing the limits gives

$$Q_f=\frac{L}{\lambda}(I_L+I_C)t_f\int_0^1e^{-a/u}\,du.$$

Now put $y=1/u$, so $du=-dy/y^2$:

$$\int_0^1e^{-a/u}\,du=\int_1^\infty\frac{e^{-ay}}{y^2}\,dy=E_2(a).$$

The last integral defines the exponential integral $E_2$. Altogether,

$$Q_h=\frac{L}{\lambda}\left[\frac{I_Lt_r}{2}e^{-a}+(I_L+I_C)t_fE_2(a)\right].$$

Because $(I_L+I_C)t_f=I_Lt_f+CV_b$, faster switching reduces the load-current terms but not the capacitive term, at fixed $C$, $V_b$ and $g$. A hard turn-on at zero load current therefore still injects hot electrons.

Let $N_T$ be the trap density per area, $W$ the device width, and $\eta$ the probability that a hot flight ends in capture when the traps are empty. If a fraction $f$ is already filled, the capture probability is multiplied by $1-f$. During the short transition emission is negligible, and

$$\frac{df}{dt}=\frac{\eta I_{\rm ch}g(V)}{qN_TWL}(1-f).$$

Dividing by $1-f$ and integrating shows that $\ln(1-f)$ decreases by

$$h=\frac{\eta Q_h}{qN_TWL}.$$

Thus one turn-on changes the filling according to $1-f_{\rm after}=(1-f_{\rm before})e^{-h}$.

## Why a small dose can accumulate

Let filled traps emit at rate $e$ throughout the cycle, and let blocking fill empty traps at rate $k$. The conduction and blocking times are $t_{\rm on}$ and $t_{\rm off}$, with period $T=t_{\rm on}+t_{\rm off}$. Define

$$A=e^{-e t_{\rm on}},\quad B=e^{-(k+e)t_{\rm off}},\quad H=e^{-h},\quad f_\infty=\frac{k}{k+e}.$$

In the exponents of $A$ and $B$, the symbol $e$ multiplying a time is the emission rate.

Start with filling $f$ just after turn-on. Conduction leaves $Af$. During blocking,

$$\frac{df}{dt}=k(1-f)-ef=(k+e)(f_\infty-f),$$

so the distance from $f_\infty$ shrinks by $B$. The filling before the next turn-on is

$$f_b=f_\infty+(Af-f_\infty)B=f_\infty(1-B)+ABf.$$

The hot dose then gives $1-H(1-f_b)$. In a periodic state this must equal the starting value:

$$f=1-H+Hf_\infty(1-B)+HABf.$$

Collecting the terms in $f$,

$$f=\frac{1-H+Hf_\infty(1-B)}{1-HAB}.$$

Soft switching is the case $h=0$, or $H=1$. To see the effect of a dose, write the numerator as $1-Hc$, with $c=1-f_\infty(1-B)$. The quotient rule gives

$$\frac{\partial f}{\partial H}
=\frac{-c(1-HAB)+AB(1-Hc)}{(1-HAB)^2}
=-\frac{c-AB}{(1-HAB)^2}.$$

Adding and subtracting $B$ in $c-AB$ gives

$$c-AB=(1-B)(1-f_\infty)+B(1-A).$$

For $e>0$ and finite times, $A<1$ and $B>0$, so this is positive. A larger dose means a smaller $H$ and hence a larger $f$. Within the model, hard switching then leaves more trapped charge.

For $e=0$ and $k>0$, both modes end with $f=1$: the traps never empty, and a hot dose has nothing left to fill. This is one reason for the word "can".

When all changes per cycle are small, expanding the exponentials to first order gives numerator $h+kt_{\rm off}$ and denominator $h+et_{\rm on}+(k+e)t_{\rm off}$. Hence

$$f\simeq\frac{h+kt_{\rm off}}{h+kt_{\rm off}+eT}.$$

If blocking alone leaves most traps empty, a dose matters when it is comparable with the emission per cycle, even if it fills less than one trap in a thousand.

## From trapped charge to resistance

Place the traps between a barrier of thickness $t_b$ above the channel and a dielectric of thickness $t_d$ below a field plate. In the on-state, treat plate and channel as conductors at nearly equal potential. Trapped charge induces charge on both, in proportion to the capacitances per area. The channel's share is

$$\theta=\frac{\epsilon_b/t_b}{\epsilon_b/t_b+\epsilon_d/t_d}.$$

If the undisturbed channel density is $n_s$, its lost fraction is $x=\theta fN_T/n_s$. At constant mobility $\mu$, the zone resistance changes from $L/(q\mu Wn_s)$ to $L/[q\mu Wn_s(1-x)]$. With sheet resistance $R_{\rm sh}=1/(q\mu n_s)$,

$$\Delta R=R_{\rm sh}\frac{L}{W}\left(\frac1{1-x}-1\right)
=R_{\rm sh}\frac{L}{W}\frac{x}{1-x}.$$

This requires $x<1$. The resistance grows faster than the trapped charge, because each further loss is taken from fewer remaining carriers.

## A worked case

Take $V_b=400$ V, $I_L=10$ A, $t_r=t_f=5$ ns, and $C=200$ pF. The capacitive current is $200\ {\rm pF}\times400\ {\rm V}/5\ {\rm ns}=16$ A. The zone is 2.0 µm long, so the field is 2.0 MV/cm. With $\Phi=2.0$ eV and $\lambda=1.2$ nm, an electron needs a free path of 10 nm, and $a=10/1.2=8.33$.

The formula gives $g(400\ {\rm V})=0.401$ hot flights per crossing. A simulation of 20,000 crossings with random free paths gave 0.403. At 300 V the values were 0.0249 and 0.0237; the difference is about the counting noise. This tests the counting, not the assumption that collisions reset the energy.

The current rise carries $10\times5/2=25$ nC, giving $25\times0.401=10.0$ nC of hot-flight charge. The voltage fall carries $26\times5=130$ nC but gives only 5.1 nC, because most of it passes at reduced voltage, where $g$ is much smaller if the zone keeps its length. The total is 15.1 nC. Integration through the waveform with the finite-zone expression also gives 15.1 nC.

At zero load, with the same fall time and the capacitance still taken as constant, the capacitive charge of 80 nC would give $5.12\times80/130\simeq3.2$ nC. Real output capacitance is largest at low voltage, so the other switch draws most of its charge while this drain is still near the bus. For $C\propto(1+V/V_1)^{-1/2}$ per switch, with the same total charge and $V_1$ from 50 V down to 2 V, the value rises to between 3.6 and 4.7 nC.

For comparison, a leakage of 1 µA through the same zone for 5 µs gives 2.0 pC. The field is equally high, but the hot-flight charge is more than seven thousand times smaller. In the on-state the current is high, but the zone drops only 0.20 V even in the hard-switched device, far below the 2 V needed.

With $W=100$ mm, $N_T=6\times10^{12}$ cm$^{-2}$ and $\eta=10^{-4}$, the dose is $h=7.9\times10^{-4}$. Conduction and blocking last 5 µs each, so the frequency is 100 kHz. With $k=15$ s$^{-1}$ and $e=50$ s$^{-1}$, blocking adds $kt_{\rm off}=0.75\times10^{-4}$ and emission removes $eT=5.0\times10^{-4}$ per cycle, in the sense of the small-change formula. Therefore

$$f_{\rm soft}\simeq\frac{0.75}{0.75+5.0}=0.13,$$

$$f_{\rm hard}\simeq\frac{7.9+0.75}{7.9+0.75+5.0}=0.63.$$

Direct integration of the rate equation through the cycle also gives 0.13 and 0.63. At fixed field, the approach to the hard-switched state has a time constant of about 730 cycles, or 7.3 ms. One hard pulse after long soft operation would add only $h(1-f_{\rm soft})\simeq7\times10^{-4}$ to the filling. With these parameters, a test using one or two pulses would miss nearly all of the accumulated effect.

The dielectric and barrier are 200 nm and 20 nm thick, with relative permittivities 7 and 9, so $\theta=0.93$. For $n_s=8\times10^{12}$ cm$^{-2}$, the lost channel fractions are 0.091 and 0.44. At mobility 1400 cm²/Vs, $R_{\rm sh}=557$ ohm per square, and the undamaged zone contributes $557\times2\ {\rm µm}/100\ {\rm mm}=11.1$ mΩ. The additions are

$$\Delta R_{\rm soft}=11.1\frac{0.091}{0.909}=1.1\ {\rm m}\Omega,$$

$$\Delta R_{\rm hard}=11.1\frac{0.441}{0.559}\simeq8.8\ {\rm m}\Omega.$$

A 15 µm access region, which contains the zone, and 20 mΩ of other resistance make the trap-free total 103.6 mΩ. The first estimates are thus 104.7 mΩ for soft and 112.4 mΩ for hard switching, increases of 1.1% and 8.5%.

## Changing the overlap alone

The cause can be isolated by keeping the 400 V off-state and its capture rate, but letting the circuit lower the drain voltage before the channel conducts. The current rise time and the voltage slope are held fixed. This isolates the voltage but is not a real partial soft turn-on: below the bus the other switch no longer clamps the drain, so the current rise at constant voltage is absent, and without it the filling from 300 V is 0.14 instead of the 0.19 found next.

Turn-on from 300 V reduces the dose from $7.9\times10^{-4}$ to $4.2\times10^{-5}$, and the filling from 0.63 to 0.19. Turn-on from 200 V gives a dose of $1.4\times10^{-7}$ and a filling of 0.13, the soft result to two digits. With a fixed zone length, lowering the voltage by a quarter before turn-on already removes most of the hot-electron effect, because $V$ stands in the denominator of an exponent.

This benefit is not general. In a bare lateral depletion region without field plates, the length grows roughly in proportion to $V$, so the field hardly falls with the voltage. If $L$ follows $V$ in this way and the dose is averaged over the original 2 µm, the filling is about 0.80 for turn-on from 400 V, 0.71 from 300 V and 0.57 from 200 V. Averaging the dose overstates the filling, because a shorter zone doses only part of the 2 µm: computed point by point, the mean filling is 0.77, 0.59 and 0.42. How much a partial voltage reduction helps therefore depends on how the field zone of the real device shrinks.

The opposite case is rapid off-state trapping. If $k$ is raised to $10^5$ s$^{-1}$, both modes have a filling of 0.999. The device still suffers from trapping, but the switching mode no longer matters visibly.

## What moves the number

The fixed-field estimate leaves out a strong feedback. Trapped electrons cancel part of the positive charge that supports the high-field zone. If the net charge in the zone must stay the same, $Ln_s(1-x)$ is constant and the zone lengthens as $L=L_0/(1-x)$, where $L_0$ is its initial length. The field then falls, and so does further injection.

Solving this together with the periodic filling reduces $f_{\rm hard}$ from 0.63 to 0.27 and lengthens the zone to 2.46 µm. The resistances become 104.8 mΩ soft and 106.8 mΩ hard, with the soft filling held at 0.13. The difference shrinks from 7.7 to 1.9 mΩ. The sign survives, but the first estimate is about four times too large by this measure. The feedback rule is itself an estimate, not a solution of the two-dimensional field.

Heating is comparable. The hard transition dissipates

$$E=\frac{V_bI_Lt_r}{2}+\frac{V_b(I_L+I_C)t_f}{2}=10+26=36\ {\rm µJ},$$

or 3.6 W at 100 kHz. A thermal resistance of 3 K/W gives a rise of 10.8 K above the assumed 350 K. If mobility varies as $T^{-2}$, this alone adds 5.2 mΩ in the access region (with the other 20 mΩ held fixed), more than the trapping difference after field relief. This is a cycle average. Just after the transition the zone itself is hotter still: for heat flowing into GaN with conductivity 150 W/(m K) and heat capacity 3 MJ/(m³ K), the extra rise averaged over the zone is about 60 K at the end of the voltage fall and about 4 K after another 100 ns. The 60 K adds 4 to 5 mΩ if the zone holds no trapped charge and about 8 mΩ at the fixed-field hard filling. A higher resistance under hard switching is therefore not by itself evidence of hot-electron trapping; the channel temperatures must be matched or corrected for.

Heat also speeds emission. For a trap depth of 0.5 eV the Boltzmann factor alone raises the rate by 1.64, which lowers the fixed-field hard filling from 0.63 to 0.51.

The injection parameters are uncertain too. At fixed field, $\lambda=1.0$ nm gives $f_{\rm hard}=0.33$ and $\lambda=1.4$ nm gives 0.83. Reducing $\eta$ tenfold at the original $\lambda$ gives 0.24. A trap filling that varies linearly by ±50% along the zone, with the same mean, raises the hard resistance from 112.4 to 113.5 mΩ.

## Beside a real device

The voltage, current, frequency and resistance are roughly those of a 650 V class GaN power transistor. The trap density, rates, access energy, capture probability, relaxation length and zone length are model choices, not properties of a particular product. The dose is most sensitive to the access energy and the two lengths: near the values used here, a 1% change in any one of them changes it by about 7 to 9%. Dropping the full 400 V uniformly over 2 µm is severe: field plates are meant to spread the voltage, and real fields peak near gate and plate edges. Such peaks raise the dose at equal voltage and length: a field varying linearly by ±25% along the zone gives 0.62 hot flights per crossing instead of 0.40. The uniform field is also incompatible with a plate near source potential only 220 nm above the whole zone: the dielectric at the drain end would have to hold about 19 MV/cm, beyond its breakdown field. The plate therefore belongs only to the on-state estimate of $\theta$. Without it, $\theta=1$ and the fixed-field resistances become about 105 mΩ soft and 114 mΩ hard, a small change; a consistent field under a plate would need a two-dimensional solution and could change the dose strongly. Real traps also have a range of energies and emission times. Of the broken assumptions sized here, the fixed field matters greatly, moving the hard-switching increase from 8.5% to about 3%.

Other neglected effects are not small for the trapping result. With a pair-creation threshold of 3.4 eV, the flight model gives about 0.001 pair-creating flights per crossing, so multiplication of the current is weak. Captures are rarer still, about $\eta g=4\times10^{-5}$ per crossing: one turn-on creates about 39 pC of holes against about 0.55 pC of captured electrons in the periodic state. If a hole neutralises a trap with probability $pf$, then $p=0.01$ lowers the fixed-field hard filling from 0.63 to 0.55, and $p\approx0.26$ brings it down to the soft value. The model assumes that the holes are carried away without reaching the traps. The channel Fermi energy is 96 meV, only 5% of $\Phi$, but the dose is steep in $\Phi$: starting each flight with the thermal or Fermi energy of the carriers instead of zero raises the dose by 15 to 50% and the filling to between 0.66 and 0.72. At the peak current of 26 A and an assumed velocity of $1.5\times10^7$ cm/s, moving electrons amount to 13.5% of the channel density, which is not negligible: the dose depends steeply on the field, so reshaping the field can change it noticeably. Tunnelling into traps during blocking is lumped into $k$.

The ordering can fail if hot carriers release trapped electrons, if holes neutralise them, or if heating speeds emission enough to outweigh the added capture. Without such opposing effects, and with traps that can still be filled, the overlap of current and voltage gives hard switching an additional source of trapped charge that equal off-state voltage does not remove. The numerical output below gives most of the values used here; the others follow from the formulas and inputs stated in the text.

## Table of computed values

```
Bus 400 V; load 10 A; rise, fall 5, 5 ns
On, off times 5, 5 us; frequency 100 kHz
Capacitance 200 pF; capacitive current 16.0 A
Zone 2.0 um; field 2.00 MV/cm; lambda 1.2 nm
Trap access energy 2.0 eV; capture probability 1.0e-04
Width 100 mm; access length 15 um
Channel, trap densities 8.0e+12, 6.0e+12 cm^-2
Mobility 1400 cm2/Vs; temperature 350 K
Off-state capture, emission rates 15, 50 s^-1
Dielectric, barrier 200, 20 nm; permittivities 7, 9
Required free path 10.0 nm; V0 3333 V
Exponent a 8.333; E2(a) 2.365e-05
Hot flights/transit at 400 V: formula 0.4006, MC 0.4034
Hot flights/transit at 300 V: formula 0.0249, MC 0.0237
Hot-flight charge: rise 10.02 nC, fall 5.12 nC
Hot-flight charge total 15.14 nC; quadrature 15.07 nC
Dose h per hard turn-on 7.874e-04
Off-state capture k*t_off 7.500e-05; emission e*T 5.000e-04
Filling soft: formula 0.1305, rate equation 0.1303
Filling hard: formula 0.6332, rate equation 0.6319
Hard-switching build-up 734 cycles = 7.3 ms
Image share theta 0.9278; sheet resistance 557.3 ohm/square
Depleted fraction soft, hard 0.0908, 0.4406
Other series resistance 20.0 mohm; trap-free total 103.59 mohm
Dynamic resistance soft 104.70 mohm (+1.07 %)
Dynamic resistance hard 112.37 mohm (+8.47 %)
Turn-on from 300 V after 400 V off-state: dose 4.21e-05, filling 0.1898
Turn-on from 200 V after 400 V off-state: dose 1.43e-07, filling 0.1307
Fast off-state capture 1e5 s^-1: soft 0.99912, hard 0.99912
Hard energy 36.0 uJ; power 3.60 W; at 3 K/W rise 10.8 K
Heating: mobility effect alone +5.24 mohm (T^-2 mobility)
Heating: emission x1.64 (trap depth 0.5 eV), hard filling 0.5124
Field relief: hard filling 0.2692, zone 2.46 um
Field relief: soft, hard resistance 104.82, 106.75 mohm
Lambda 1.0 nm: dose 1.70e-04, filling 0.3288
Lambda 1.4 nm: dose 2.32e-03, filling 0.8276
Capture probability ten times smaller: hard filling 0.2352
Trap profile varying by +/-50 %: hard resistance 113.51 mohm
Leakage 1 uA: hot-flight charge per off-time 2.00 pC
On-state drop across damaged zone 0.199 V
Pair-creation flights per transit (3.4 eV threshold) 1.17e-03
Channel Fermi energy 96 meV (mass 0.2 m_e)
Mobile charge at peak current 13.5 % of channel density (1.5e7 cm/s)
```
